\section{Sublattice order and the voltage step of a two-sublattice lattice gas}

Sodium enters the gap of a model two-dimensional channel and occupies prismatic sites on a honeycomb net. The net is bipartite: every site of sublattice A has its $z=3$ nearest neighbours on sublattice B, and vice versa. Two Na on neighbouring sites repel with energy $J>0$. Mean-field theory then gives three results, where $x$ is the fraction of occupied sites:

\begin{itemize}
\item The sublattices fill unequally for $kT<zJ\,x(1-x)$. The highest ordering temperature is $T_c=zJ/(4k)$, at $x=1/2$.
\item As $T\to0$ the voltage drops by $zJ/e$ at $x=1/2$, between two peaks of $|dQ/dV|$.
\item As $x$ increases through $1/2$ at low temperature, the configurational part of $dV/dT$ goes from negative to positive.
\end{itemize}

Two derivations follow. The first minimises a free energy at fixed composition. The second balances insertion and removal rates at fixed voltage.

\subsection{Definitions used by both routes}

There are $N$ sites, half of them on each sublattice. The mean occupations are $a$ on A and $b$ on B, so $x=(a+b)/2$. We label the sublattices so that $a\ge b$. If the host has one metal atom M per honeycomb cell, which holds two sites, the Na content per M is $2x$.

An isolated Na in a site has energy $\varepsilon$, equal on A and B. The counter electrode is Na metal with chemical potential $\mu_{\rm m}$, and $e>0$ is the elementary charge. With $\mu$ the chemical potential of Na (ion plus electron) in the channel,
\begin{equation}
eV=\mu_{\rm m}-\mu,\qquad eV_0=\mu_{\rm m}-\varepsilon .
\label{eq:V}
\end{equation}
The configurational part of $dV/dT$ means $\partial(V-V_0)/\partial T$ at constant $x$. The inserted charge per site is $Q=ex$. We abbreviate
\begin{equation}
K=\frac{zJ}{kT},\qquad L(p)=\ln\frac{p}{1-p}.
\end{equation}

Both routes use one piece of algebra. Suppose $a\neq b$ satisfy
\begin{equation}
L(a)-L(b)=K(a-b).
\label{eq:pair}
\end{equation}
Write $d=[L(a)-L(b)]/2$. From $a(1-a)=1/[4\cosh^2(L(a)/2)]$, the same for $b$, and
\begin{equation}
a-b=\frac{\sinh d}{2\cosh(L(a)/2)\cosh(L(b)/2)},
\end{equation}
it follows that
\begin{equation}
K^2a(1-a)\,b(1-b)=\left(\frac{d}{\sinh d}\right)^2<1 .
\label{eq:lemma}
\end{equation}

\subsection{Route 1: minimise the free energy at fixed composition}

\paragraph{Free energy.} Take a trial distribution in which the sites are filled independently, with probability $a$ on A and $b$ on B. The Gibbs--Bogoliubov inequality says that its free energy is an upper bound on the true one, so the best choice of $a$ and $b$ minimises it. There are $zN/2$ bonds, each joining an A site to a B site, and each costs $Jab$ on average. Per site,
\begin{equation}
f=\varepsilon x+\frac{zJ}{2}ab+\frac{kT}{2}\left[s(a)+s(b)\right],
\quad s(p)=p\ln p+(1-p)\ln(1-p).
\label{eq:f}
\end{equation}

\paragraph{Order-disorder line.} Put $a=x+\eta$ and $b=x-\eta$. Then $ab=x^2-\eta^2$. Since $s'(p)=L(p)$,
\begin{equation}
\frac{\partial f}{\partial\eta}
=kT\eta\left[\frac{L(x+\eta)-L(x-\eta)}{2\eta}-K\right].
\label{eq:slope}
\end{equation}
The odd derivatives of $L$ are all positive:
\begin{equation}
L^{(2m+1)}(p)=(2m)!\left[p^{-(2m+1)}+(1-p)^{-(2m+1)}\right].
\end{equation}
The fraction in \eqref{eq:slope} therefore has a power series in $\eta^2$ with positive coefficients. It rises steadily from $L'(x)=1/[x(1-x)]$ at $\eta=0$ and diverges at the largest allowed $\eta$, which is the smaller of $x$ and $1-x$.

If $K\le1/[x(1-x)]$, the bracket is positive for every $\eta>0$ and the minimum is at $\eta=0$. If $K>1/[x(1-x)]$, the bracket changes sign once, and that point is the minimum. It moves continuously to $\eta=0$ at the line. Order thus appears for
\begin{equation}
kT<zJ\,x(1-x),\qquad T_c=\frac{zJ}{4k}\ \text{ at }x=\tfrac12 .
\label{eq:line}
\end{equation}

\paragraph{No phase separation.} We must also check that the system does not lower its free energy by splitting into two compositions. In the ordered state, \eqref{eq:slope} gives condition \eqref{eq:pair}. The matrix of second derivatives of $f$ in $(a,b)$ is
\begin{equation}
\frac{kT}{2}\begin{pmatrix}1/[a(1-a)]&K\\K&1/[b(1-b)]\end{pmatrix}.
\end{equation}
By \eqref{eq:lemma} its determinant is positive, so the minimised $f(x)$ is convex there. In the disordered state $f''(x)=zJ+kT/[x(1-x)]>0$. The slope of $f(x)$ is continuous at the line, so $f(x)$ is convex over the whole range and one phase is stable at each $x$.

\paragraph{Voltage step.} At the minimum, $\mu=2\,\partial f/\partial a=2\,\partial f/\partial b$ when $\varepsilon x$ is written as $\varepsilon(a+b)/2$. This gives two equal expressions,
\begin{equation}
\mu=\varepsilon+zJb+kTL(a)=\varepsilon+zJa+kTL(b).
\label{eq:mu}
\end{equation}
As $T\to0$ at fixed $x$, the entropy term in \eqref{eq:f} vanishes and the product $ab$ is made as small as possible. For $x<1/2$ this means $a\to2x$ and $b\to0$. Condition \eqref{eq:pair} then makes $b$ exponentially small in $1/T$, so the first form of \eqref{eq:mu} applies with $b=0$. For $x>1/2$ we get $a\to1$ and $b\to2x-1$, now with $1-a$ exponentially small, and we use the second form. To within such exponentially small terms,
\begin{equation}
V=\begin{cases}
V_0-\frac{kT}{e}L(2x), & 0<x<\tfrac12,\\
V_0-\frac{zJ}{e}-\frac{kT}{e}L(2x-1), & \tfrac12<x<1 .
\end{cases}
\label{eq:branches}
\end{equation}
The terms in $kT$ vanish as $T\to0$. What remains is a drop of $zJ/e$ at $x=1/2$.

\paragraph{Peaks.} On the lower branch $|dV/dx|=(kT/e)/[x(1-2x)]$. This is smallest at $x=1/4$, where $L(2x)=0$ and $V=V_0$. Hence $|dQ/dV|=e\,|dx/dV|$ has a peak of height $e^2/(8kT)$ at $V_0$. The upper branch has the same shape, with its peak at $x=3/4$ and $V=V_0-zJ/e$.

\paragraph{Temperature coefficient.} The configurational entropy per site is $S=-(k/2)[s(a)+s(b)]$. The Maxwell relation $\partial\mu/\partial T=-\partial S/\partial x$, applied to the configurational parts, gives
\begin{equation}
\frac{\partial(V-V_0)}{\partial T}=\frac1e\frac{\partial S}{\partial x}
=\begin{cases}
-\frac{k}{e}L(2x), & x<\tfrac12,\\
-\frac{k}{e}L(2x-1), & x>\tfrac12 ,
\end{cases}
\label{eq:dVdT}
\end{equation}
in the low-temperature limit. Just below $x=1/2$, $2x$ is close to 1, $L$ is positive and the coefficient is negative. Just above, $2x-1$ is close to 0, $L$ is negative and the coefficient is positive. In terms of entropy, the well-ordered state at $x=1/2$ is a minimum of $S$: sodium added below it removes vacancies from A, and sodium added above it creates disorder on B.

\subsection{Route 2: balance the rates at fixed voltage}

\paragraph{Rate equations.} Now hold $V$ fixed and let each site exchange Na with the reservoir. An A site has on average $zb$ occupied neighbours. Replace the fluctuating number by this mean. Filling the site then costs $e(V-V_0)+zJb$, counted relative to the reservoir, whose chemical potential is $\mu_{\rm m}-eV$. Detailed balance fixes the ratio of the filling to the emptying rate as the Boltzmann factor of this cost. Choose the rates so that their sum is $1/\tau$. With $w=e(V-V_0)/kT$,
\begin{equation}
\tau\dot a=F(b)-a,\qquad \tau\dot b=F(a)-b,\qquad
F(q)=\frac{1}{1+e^{\,w+Kq}} .
\label{eq:rates}
\end{equation}

\paragraph{Order-disorder line.} $F$ decreases with $q$, so there is one disordered steady state $a=b=x=F(x)$. Its slope is $F'(x)=-Kx(1-x)$. For small deviations,
\begin{align}
\tau\frac{d}{dt}(\delta a+\delta b)&=-\left[1+Kx(1-x)\right](\delta a+\delta b),\\
\tau\frac{d}{dt}(\delta a-\delta b)&=\left[Kx(1-x)-1\right](\delta a-\delta b).
\label{eq:growth}
\end{align}
The sum decays. The difference grows when $Kx(1-x)>1$, which is again $kT<zJx(1-x)$.

To see where the growth leads, count the steady states. They are the roots of $G(q)=q$ with $G(q)=F(F(q))$. The function $G(q)-q$ is positive at $q=0$ and negative at $q=1$. A steady state with $a\ne b$ obeys \eqref{eq:pair}, so by \eqref{eq:lemma} $G'=F'(a)F'(b)<1$ there. Two neighbouring roots cannot both have $G'<1$. So if $Kx(1-x)<1$, the disordered root stands alone. If $Kx(1-x)>1$, there are three roots: $x$ and one ordered pair, $a$ and $b$. Small deviations from the ordered state decay, because their growth rates $(-1\pm\sqrt{F'(a)F'(b)})/\tau$ are negative.

\paragraph{Peaks and voltage step.} Keep $w$ fixed and let $K\to\infty$. For any $q$ above a fixed positive bound, $KF(q)\to0$, so $G(q)\to1/(1+e^w)$. This gives an ordered steady state with
\begin{equation}
a\to\frac1{1+e^{w}},\qquad b\to0 .
\end{equation}
The rate equations keep their form under the exchange of particles and holes, $a\to1-b$, $b\to1-a$, $w\to-w-K$. The same filling curve therefore appears on sublattice B with $w+K$ in place of $w$, while A is full. At low temperature the two contributions add:
\begin{equation}
x(V)=\frac12\left[\frac1{1+e^{w}}+\frac1{1+e^{w+K}}\right],
\end{equation}
\begin{equation}
\left|\frac{dQ}{dV}\right|=\frac{e^2}{8kT}\left[\operatorname{sech}^2\frac w2+\operatorname{sech}^2\frac{w+K}2\right].
\label{eq:peaks}
\end{equation}
The peaks lie at $w=0$ and $w=-K$, that is, at $V_0$ and $V_0-zJ/e$. Each has a full width at half height of $4\ln(1+\sqrt2)\,kT/e$. Between them $x$ stays near $1/2$ while the voltage falls by $zJ/e$.

\paragraph{Inside the step.} Let $\delta=x-1/2$, $a=1-\alpha$ and $b=\beta$, with $K\alpha$ and $K\beta$ small. The steady-state conditions become $\alpha=e^{w}$ and $\beta=e^{-w-K}$ to leading order. Set $w=-K/2-\theta$. Then $2\delta=\beta-\alpha=2e^{-K/2}\sinh\theta$, and
\begin{equation}
V=V_0-\frac{zJ}{2e}-\frac{kT}{e}\,\theta,\qquad
\theta=\operatorname{asinh}\!\left(\delta\,e^{K/2}\right).
\label{eq:asinh}
\end{equation}
At finite temperature the step is thus continuous, and its steepest part has a width in $x$ of order $e^{-K/2}$.

\paragraph{Temperature coefficient.} Differentiate \eqref{eq:asinh} at fixed $\delta$, remembering that $K\propto1/T$:
\begin{equation}
\frac{\partial(V-V_0)}{\partial T}=\frac ke\left[\frac K2\tanh\theta-\theta\right].
\label{eq:cross}
\end{equation}
This is zero at $x=1/2$ and, for the large $K$ assumed here, rises through zero as $x$ increases. For $e^{-K/2}\ll|\delta|\ll1/K$, $|\theta|$ tends to $K/2+\ln(2|\delta|)$. The coefficient then tends to $(k/e)\ln(2|\delta|)$ below half filling, which is negative, and to $-(k/e)\ln(2|\delta|)$ above it, which is positive. As $T\to0$ the crossover width $e^{-K/2}$ vanishes and the change of sign becomes a jump.

\subsection{What each route assumes}

Both routes take nearest-neighbour repulsion alone, with $J$ independent of $x$ and $T$, equal site energies on A and B, a uniform occupation on each sublattice, and a host that can be filled from $x=0$ to $x=1$.

\begin{itemize}
\item \textbf{Route 1} assumes equilibrium at fixed $x$ and statistically independent sites in the trial distribution. It needs an entropy and the Maxwell relation, but no rates.
\item \textbf{Route 2} assumes exchange with a reservoir at fixed $V$, detailed balance, and a neighbour count replaced by its mean. It needs no free energy or entropy. The choice of $\tau$ sets the time scale and drops out of the steady states.
\end{itemize}

Independent sites in Route 1 and a mean neighbour count in Route 2 both discard correlations between neighbours. The steady states of \eqref{eq:rates} obey $L(a)=-w-Kb$ and $L(b)=-w-Ka$, which are the two equations \eqref{eq:mu}. Agreement between the routes therefore checks the algebra, not the mean-field step.

\subsection{Numbers for the model channel}

Take an assumed repulsion $J$ of 100 meV and an assumed $V_0$ of 2.5 V, at 300 K. Then $K$ is 11.6 and $T_c$ is 870 K. The channel is ordered for $x$ between 0.0952 and 0.905. The low-temperature formulas put the peaks at 2.5 V and 2.20 V, a step of 0.300 V, each peak with a width of 91.1 mV. Solving \eqref{eq:pair} and \eqref{eq:mu} numerically at this temperature gives a voltage drop of 0.2987 V between $x=1/4$ and $x=3/4$.

The table compares the numerical mean-field solution near half filling with the limit \eqref{eq:dVdT}. Its temperature coefficients are central differences over $\pm$1 K, with $V_0$ held constant.

\begin{center}
\begin{tabular}{cccc}
$x$ & $V$ (V) & $dV/dT$ (mV/K) & limit (mV/K)\\
\hline
0.45 & 2.443 & −0.189 & −0.189\\
0.49 & 2.400 & −0.313 & −0.335\\
0.51 & 2.300 & 0.313 & 0.335\\
0.55 & 2.257 & 0.189 & 0.189
\end{tabular}
\end{center}

The sign changes between the second and third rows. The last two columns differ more in these two rows than in the outer ones, because they lie closer to the steepest part of the step, whose scale $e^{-K/2}$ is 0.00302 here.